# Two oxidants growing one oxide: the smallest solvable case

Oxygen passed through a water bubbler brings two oxidants to the wafer. Each must cross the same oxide, whose thickness is the work of both. This tutorial solves a two-channel model of that situation in closed form, puts numbers into it, and then compares it with the law for arbitrary rate constants.

## Premises and the rate of growth

Let $x$ be the oxide thickness on a flat silicon surface, with $x=0$ at $t=0$. Index 1 stands for O₂ and index 2 for H₂O. The premises are:

- The gas holds each oxidant at a fixed concentration $C_i$ in the outer surface of the oxide, and $C_i$ is proportional to the partial pressure $p_i$ (Henry's law).
- Each oxidant diffuses through the oxide with constant diffusivity $D_i$ and reacts at the silicon with a first-order rate constant $k_i$.
- The diffusion profile is in steady state at every thickness.
- The oxidants are independent: neither changes the other's $C_i$, $D_i$ or $k_i$. The hydrogen released by the water reaction changes none of them either.

If $c_i$ is the concentration at the silicon interface, the flux through the oxide equals the flux consumed:

$$\frac{D_i(C_i-c_i)}{x}=k_ic_i \quad\Rightarrow\quad c_i=\frac{D_iC_i}{D_i+k_ix}.$$

Let $N_i$ be the number of oxidant molecules used per volume of oxide. One SiO₂ unit takes one O₂ or two H₂O, so $N_2=2N_1$. The growth rate is the sum of $k_ic_i/N_i$:

$$\frac{dx}{dt}=\frac{B_1}{2x+A_1}+\frac{B_2}{2x+A_2},\qquad A_i=\frac{2D_i}{k_i},\quad B_i=\frac{2D_iC_i}{N_i}.$$

Pressure enters through $B_i$ and leaves $A_i$ alone. With one oxidant, integration gives the linear-parabolic law $x^2+Ax=Bt$.

## Choosing the smallest case

Two oxidants with equal $A$ also give a single linear-parabolic law, because the two fractions then share one denominator. A new kind of behaviour therefore needs two oxidants with different $A$. Take one length $a$ and one rate constant $b$, and set

| Channel | $A_i$ | $B_i$ |
|---|---|---|
| O₂ | $4a$ | $2b$ |
| H₂O | $a$ | $b$ |

The rate becomes

$$\frac{dx}{dt}=\frac{b}{x+2a}+\frac{b}{2x+a}=\frac{3b\,(x+a)}{(x+2a)(2x+a)}.$$

The two channels are equally fast at $x=a$. Below that thickness water contributes more to the rate, and above it oxygen does.

## Solving it

Separate the variables and write $v=x+a$:

$$3b\,dt=\frac{(v+a)(2v-a)}{v}\,dv=\left(2v+a-\frac{a^2}{v}\right)dv.$$

Integrating from $v=a$ to $v=x+a$ gives

$$\boxed{3bt=x^2+3ax-a^2\ln\!\left(1+\frac{x}{a}\right)}$$

Since $dx/dt$ is positive, each time belongs to one thickness.

The same division tells which oxidant made the oxide. Let $x_i$ be the thickness contributed by channel $i$. Dividing the water rate by the total rate gives

$$\frac{dx_2}{dx}=\frac{x+2a}{3(x+a)}=\frac13\left(1+\frac{a}{x+a}\right),$$

and therefore

$$x_2=\frac13\left[x+a\ln\!\left(1+\frac{x}{a}\right)\right],\qquad x_1=x-x_2.$$

The water share $x_2/x$ starts at two thirds for $x\to0$ and tends to one third for $x\to\infty$.

## Numbers for a bubbler run

The furnace is at 1100 °C and the total pressure is 760 Torr. The bubbler supplies 20 Torr of H₂O, and O₂ makes up the remaining 740 Torr. For these conditions the model uses the assumed parameters $a$ = 30 nm and $b$ = 4 nm²/s. The resulting constants are:

- O₂: $A_1$ = 120 nm and $B_1$ = 8.00 nm²/s.
- H₂O: $A_2$ = 30.0 nm and $B_2$ = 4.00 nm²/s.

All times and thicknesses below are results of this model.

| Thickness (nm) | Time (s) | Share grown by H₂O (%) |
|---|---|---|
| 20 | 145.0 | 58.9 |
| 100 | 1473 | 48.0 |
| 200 | 4681 | 43.5 |

To find the thickness for a given time, solve the boxed equation numerically. After 1800 s the oxide is 113 nm thick.

Compare this with two separate runs of the same length, each with one oxidant at its unchanged partial pressure. Oxygen alone grows 74.2 nm and water alone grows 71.2 nm. Their sum, 145 nm, exceeds the thickness from the combined run. In the combined run each oxidant crosses an oxide thicker than the one it would have made alone, so each contributes less. **Rates add at a common thickness; thicknesses from separate runs do not.**

## The general statement

For arbitrary positive $A_i$ and $B_i$, define

$$B=B_1+B_2,\qquad E=\frac{B_1A_2+B_2A_1}{B}.$$

The weights in $E$ are crossed: $B_1$ multiplies $A_2$, and $B_2$ multiplies $A_1$. They come from putting the two rates over a common denominator:

$$\frac{dx}{dt}=\frac{B(2x+E)}{(2x+A_1)(2x+A_2)}.$$

With $u=2x+E$, the inverse rate is found by division:

$$B\,\frac{dt}{dx}=u+(A_1+A_2-2E)+\frac{(A_1-E)(A_2-E)}{u}.$$

The definition of $E$ gives

$$A_1-E=\frac{B_1(A_1-A_2)}{B},\qquad A_2-E=-\frac{B_2(A_1-A_2)}{B}.$$

The product of these two differences is negative when $A_1\ne A_2$. Integration over $x$ from zero then yields

$$\boxed{Bt=x^2+(A_1+A_2-E)x-\frac{B_1B_2(A_1-A_2)^2}{2B^2}\ln\!\left(1+\frac{2x}{E}\right)}$$

Now insert the small model, term by term:

| General quantity | Value in the model |
|---|---|
| $B$ | $3b$ |
| $E$ | $2a$ |
| $A_1+A_2-E$ | $3a$ |
| $B_1B_2(A_1-A_2)^2/(2B^2)$ | $a^2$ |
| $\ln(1+2x/E)$ | $\ln(1+x/a)$ |

Every term of the model's solution is recovered. The logarithm disappears when $A_1=A_2$ or when one of the $B_i$ is zero, and the single-oxidant law returns in each case.

If the run starts with an oxide of thickness $x_0$, the lower limit of integration changes. The required time is then the time for $x$ minus the time for $x_0$. In the model, growing from 20 nm to 100 nm takes 1328 s.

## Can one linear-parabolic law replace the pair?

A tempting shortcut adds the parabolic constants $B_i$ and also the linear constants $B_i/A_i$. This fixes a single law with

$$B=B_1+B_2,\qquad \frac{B}{A_s}=\frac{B_1}{A_1}+\frac{B_2}{A_2}\quad\Rightarrow\quad A_s=\frac{A_1A_2}{E}.$$

It has the correct initial rate, and its rate approaches the correct form $B/(2x)$ at large thickness. To see what happens between these limits, rewrite the general solution as

$$Bt=x^2+A_sx+\frac{B_1B_2(A_1-A_2)^2}{2B^2}\left[\frac{2x}{E}-\ln\!\left(1+\frac{2x}{E}\right)\right].$$

For $y>0$, $y-\ln(1+y)$ is positive, because it vanishes at $y=0$ and has the positive derivative $y/(1+y)$. The shortcut therefore gives too short a time at every positive thickness when $A_1\ne A_2$ and both $B_i$ are positive.

In the small model $A_s=2a$, and the shortcut reads $3bt=x^2+2ax$. For 100 nm it predicts 1333 s, whereas the two-channel solution requires 1473 s, longer by a factor of 1.11.

## Changing the bubbler

Suppose the water pressure falls to 10 Torr at the same total pressure and temperature. The procedure is:

1. Keep $A_1$ and $A_2$.
2. Scale each $B_i$ with its partial pressure. This gives $B_1$ = 8.11 nm²/s and $B_2$ = 2.00 nm²/s.
3. Recalculate $E$, which becomes 47.8 nm instead of 60.0 nm.
4. Insert the new values in the general solution.

The time for 100 nm rises from 1473 s to 1896 s. The simple ratio of $B_1$ to $B_2$ has gone, so this step needs the general formula.

## Exercise

Exchange the two lengths, so that O₂ has $A_1=a$ and H₂O has $A_2=4a$, while $B_1=2b$ and $B_2=b$ stay as they were. Find the growth law and the time for 100 nm.

**Solution.** The crossed weights give $E=(2\cdot4a+a)/3=3a$. The linear coefficient is $5a-3a=2a$, and the coefficient of the logarithm is again $a^2$, since it contains the square of $A_1-A_2$. Thus

$$3bt=x^2+2ax-a^2\ln\!\left(1+\frac{2x}{3a}\right).$$

The time is 1246 s, shorter than before. The exchange raises the rate at every thickness by

$$\frac{b}{2x+a}-\frac{b}{2x+4a}>0,$$

because the smaller $A$ now belongs to the channel with the larger $B$.